**Vacancy and perfect-site dissociation of O2 on MoS2**

The program tests the initial ratio \(R=\frac{c}{1-c}\exp[(E_p-E_v)/k_BT]\) of total dissociation rates at sulfur vacancies and at perfect sites. Here \(c\) is the vacant fraction of sulfur sites, \(E_p\) and \(E_v\) are the barriers at perfect sites and vacancies, \(k_B\) is Boltzmann's constant and \(T\) is the temperature. It asserts that the rates, the ratio, the energy margin and the crossing temperatures agree with integrals over the gas velocity distribution. It also checks the consumption times by integrating the rate equations and by root finding, and the corrections for other energy, barrier spread and tunnelling by separate quadratures. For \(c=10^{-4}\), barriers of 1.6 and 0.8 eV, equal prefactors and 300 K, the output gives \(R=2.75\times10^9\). The margin above nine orders is 26 meV in the barrier difference, or about 10 K in temperature. Multiplying by four unfavourable factors, each computed separately, lowers the ratio to \(10^{6.25}\), so vacancies still lead perfect sites in this model.

## Program and output

```python
# Result under test: for O2 dissociation on the sulfur face of MoS2,
#   R = c/(1-c) * exp((E_p - E_v)/(k T))
# is the initial ratio of total vacancy events to total perfect-site events,
# for equal prefactors and barriers measured from the same gas-phase zero.
# c: vacant fraction of sulfur sites; E_p, E_v: barriers at perfect and vacant
# sites; k: Boltzmann constant; T: temperature. R > 1e9 is claimed at 300 K.
# Rates are checked by integrating the velocity distribution of the gas.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

EV = const.e
K_EV = const.k / const.e
DAY = const.day
YEAR = const.year

# Inputs
temperature = 300.0            # K
barrier_perfect = 1.6          # eV
barrier_vacancy = 0.8          # eV
vacancy_fraction = 1e-4
pressure_torr = 160.0
lattice_nm = 0.316
flake_side_um = 10.0
barrier_spread = 0.05          # eV, standard deviation
barrier_wavenumber = 500.0     # cm^-1, magnitude at the barrier top
mass = 2 * 15.999 * const.atomic_mass
pressure = pressure_torr * const.torr
site_area_nm2 = np.sqrt(3) / 2 * lattice_nm**2
site_area = site_area_nm2 * 1e-18


def integral(function, low, high):
    return quad(function, low, high, epsabs=0, epsrel=1e-9, limit=200)[0]


def rate_by_quadrature(barrier, temp):
    """Hits per site per second with normal energy above the barrier."""
    thermal = const.k * temp
    density = pressure / thermal
    norm = np.sqrt(mass / (2 * np.pi * thermal))
    low = np.sqrt(2 * barrier * EV / mass)
    high = np.sqrt(2 * (barrier * EV + 60 * thermal) / mass)
    return density * site_area * integral(
        lambda v: v * norm * np.exp(-mass * v * v / (2 * thermal)), low, high)


def log_ratio_by_quadrature(temp, e_vac=barrier_vacancy):
    vacant = vacancy_fraction * rate_by_quadrature(e_vac, temp)
    perfect = (1 - vacancy_fraction) * rate_by_quadrature(barrier_perfect, temp)
    return np.log10(vacant / perfect)


# Rates and their ratio
kt = K_EV * temperature
flux = pressure / np.sqrt(2 * np.pi * mass * const.k * temperature)
hits = flux * site_area
x_perfect = barrier_perfect / kt
x_vacancy = barrier_vacancy / kt
rate_perfect = hits * np.exp(-x_perfect)
rate_vacancy = hits * np.exp(-x_vacancy)
odds = vacancy_fraction / (1 - vacancy_fraction)
barrier_difference = barrier_perfect - barrier_vacancy
boltzmann_gain = np.exp(barrier_difference / kt)
ratio = odds * boltzmann_gain
log_ratio = np.log10(ratio)

assert np.isclose(rate_by_quadrature(0.0, temperature), hits, rtol=1e-7)
for barrier, rate in ((barrier_perfect, rate_perfect),
                      (barrier_vacancy, rate_vacancy)):
    assert np.isclose(rate_by_quadrature(barrier, temperature), rate,
                      rtol=1e-7, atol=0)
assert abs(log_ratio_by_quadrature(temperature) - log_ratio) < 1e-6
assert log_ratio_by_quadrature(temperature) > 9

# How much error the nine-order claim can bear
minimum_prefactor_ratio = 1e9 / ratio
energy_margin = kt * np.log(ratio / 1e9)
assert abs(log_ratio_by_quadrature(
    temperature, barrier_vacancy + energy_margin) - 9) < 1e-6
log_ratio_shifted = log_ratio_by_quadrature(temperature, barrier_vacancy + 0.1)
decades_per_tenth = 0.1 / (kt * np.log(10))
assert abs(log_ratio - log_ratio_shifted - decades_per_tenth) < 1e-6


def temperature_for_ratio(target):
    return barrier_difference / (K_EV * np.log(target / odds))


temp_nine = temperature_for_ratio(1e9)
temp_equal = temperature_for_ratio(1.0)
root_nine = brentq(lambda t: log_ratio_by_quadrature(t) - 9, 250, 400)
root_equal = brentq(log_ratio_by_quadrature, 500, 2000)
assert abs(root_nine - temp_nine) < 1e-3
assert abs(root_equal - temp_equal) < 1e-3

# Each event closes its site: integrate the two populations in time
time_rates_equal = np.log(ratio) / (rate_vacancy - rate_perfect)


def population_change(time, sites):
    return [-rate_vacancy * sites[0], -rate_perfect * sites[1]]


def rate_difference(time, sites):
    return (rate_vacancy * sites[0] - rate_perfect * sites[1]) / rate_perfect


rate_difference.terminal = True
history = solve_ivp(population_change, (0, 40 / rate_vacancy),
                    [vacancy_fraction, 1 - vacancy_fraction],
                    method="DOP853", rtol=1e-10, atol=1e-30,
                    events=rate_difference)
assert len(history.t_events[0]) == 1
assert np.isclose(history.t_events[0][0], time_rates_equal, rtol=1e-5)

time_totals_equal = odds / rate_perfect


def event_difference(time):
    perfect = -(1 - vacancy_fraction) * np.expm1(-rate_perfect * time)
    vacant = -vacancy_fraction * np.expm1(-rate_vacancy * time)
    return perfect - vacant


root_totals = brentq(event_difference, 10 / rate_vacancy, 1 / rate_perfect)
assert np.isclose(root_totals, time_totals_equal, rtol=1e-3)


# Energy from further pairs of quadratic modes also helps over the barrier
def energy_tail(pairs, x):
    """Probability that the energy in the given mode pairs exceeds x*k*T."""
    x = max(x, 0.0)
    def speed_density(u):
        return 2 * u * np.exp(-u * u)
    above = integral(speed_density, np.sqrt(x), np.sqrt(x + 60))
    if pairs == 1 or x == 0:
        return above
    below = integral(lambda u: speed_density(u)
                     * energy_tail(pairs - 1, x - u * u), 0, np.sqrt(x))
    return above + below


def polynomial(pairs, x):
    return 1 + x + (x * x / 2 if pairs == 3 else 0)


log_ratio_modes = {}
for pairs in (2, 3):
    for x in (x_vacancy, x_perfect):
        assert np.isclose(energy_tail(pairs, x),
                          polynomial(pairs, x) * np.exp(-x), rtol=1e-6, atol=0)
    log_ratio_modes[pairs] = log_ratio + np.log10(
        polynomial(pairs, x_vacancy) / polynomial(pairs, x_perfect))

# Spread of barriers over the perfect sites
spread_factor = np.exp(barrier_spread**2 / (2 * kt**2))
spread_numeric = integral(
    lambda e: np.exp(-e * e / (2 * barrier_spread**2) - e / kt)
    / (barrier_spread * np.sqrt(2 * np.pi)),
    -12 * barrier_spread, 12 * barrier_spread)
assert np.isclose(spread_numeric, spread_factor, rtol=1e-6)
log_ratio_spread = log_ratio - np.log10(spread_factor)

# Tunnelling: thermal average of the parabolic-barrier transmission
y = const.h * const.c * barrier_wavenumber * 100 / (const.k * temperature)
tunnel_factor = (y / 2) / np.sin(y / 2)


def transmitted(u):
    return np.exp(-u) / (1 + np.exp(-2 * np.pi * u / y))


for x in (x_vacancy, x_perfect):
    tunnel_numeric = integral(transmitted, -x, 0) + integral(transmitted, 0, 60)
    assert np.isclose(tunnel_numeric, tunnel_factor, rtol=1e-6)
log_ratio_tunnel = log_ratio - np.log10(tunnel_factor)

# Multiplying by four unfavourable factors, each computed separately at the
# original barriers, still leaves vacancies dominant
log_ratio_combined = (log_ratio_modes[3] - np.log10(spread_factor)
                      - np.log10(tunnel_factor) - decades_per_tenth)
assert log_ratio_combined > 0

# Whole flake
sites = (flake_side_um * 1e3)**2 / site_area_nm2
vacancies = sites * vacancy_fraction
flake_vacancy_rate = vacancies * rate_vacancy
flake_perfect_rate = (sites - vacancies) * rate_perfect
edge_fraction = 4 * flake_side_um * 1e3 / lattice_nm / sites
vacancy_density = vacancy_fraction / site_area_nm2 * 1e14

print(f"Temperature: {temperature:.0f} K; kT: {kt:.6f} eV")
print(f"Barrier, perfect site: {barrier_perfect:.1f} eV")
print(f"Barrier, vacancy: {barrier_vacancy:.1f} eV")
print(f"Vacancy fraction c: {vacancy_fraction:.1e}; c/(1-c): {odds:.5e}")
print(f"O2 pressure: {pressure_torr:.0f} Torr")
print(f"Lattice constant: {lattice_nm:.3f} nm")
print(f"Area per sulfur site: {site_area_nm2:.5f} nm^2")
print(f"Vacancy density: {vacancy_density:.3e} cm^-2")
print(f"O2 flux: {flux * 1e-4:.3e} cm^-2 s^-1")
print(f"Hits per site: {hits:.3e} s^-1")
print(f"E/kT, perfect: {x_perfect:.3f}; vacancy: {x_vacancy:.3f}")
print(f"exp(-E/kT), perfect: {np.exp(-x_perfect):.3e}")
print(f"exp(-E/kT), vacancy: {np.exp(-x_vacancy):.3e}")
print(f"Rate per perfect site: {rate_perfect:.3e} s^-1")
print(f"Rate per vacancy: {rate_vacancy:.3e} s^-1")
print(f"Boltzmann gain per site: {boltzmann_gain:.3e}")
print(f"Ratio R of total rates: {ratio:.3e}")
print(f"log10 R: {log_ratio:.3f}")
print(f"log10 R by quadrature: {log_ratio_by_quadrature(temperature):.3f}")
print(f"Least A_v/A_p for R=1e9: {minimum_prefactor_ratio:.3f}")
print(f"Barrier-difference margin: {energy_margin * 1e3:.1f} meV")
print(f"Decades per 0.1 eV: {decades_per_tenth:.2f}")
print(f"log10 R, difference 0.1 eV smaller: {log_ratio_shifted:.2f}")
print(f"Temperature where R=1e9: {temp_nine:.1f} K")
print(f"Temperature where R=1: {temp_equal:.0f} K")
print(f"Flake side: {flake_side_um:.0f} um; sulfur sites: {sites:.3e}")
print(f"Vacancies on flake: {vacancies:.3e}")
print(f"Flake events at vacancies: {flake_vacancy_rate:.3f} s^-1")
print(f"Flake events at perfect sites: {flake_perfect_rate:.3e} s^-1")
print(f"Mean wait, perfect sites: {1 / flake_perfect_rate / YEAR:.0f} years")
print(f"Mean life of a vacancy: {1 / rate_vacancy / DAY:.2f} days")
print(f"Rates equal after: {time_rates_equal / DAY:.0f} days")
print(f"Event totals equal after: {time_totals_equal / YEAR:.2e} years")
print(f"log10 R, tangential energy used: {log_ratio_modes[2]:.2f}")
print(f"log10 R, rotation used too: {log_ratio_modes[3]:.2f}")
print(f"Barrier spread, perfect sites: {barrier_spread:.2f} eV")
print(f"Spread factor: {spread_factor:.2f}; log10 R: {log_ratio_spread:.2f}")
print(f"Barrier-top wavenumber: {barrier_wavenumber:.0f} cm^-1; y: {y:.3f}")
print(f"Tunnel factor: {tunnel_factor:.3f}; log10 R: {log_ratio_tunnel:.2f}")
print(f"log10 R, times four separate factors: {log_ratio_combined:.2f}")
print(f"Edge sites / sulfur sites: {edge_fraction:.2e}")
print("finished without a failed check")
```

Output:

```
Temperature: 300 K; kT: 0.025852 eV
Barrier, perfect site: 1.6 eV
Barrier, vacancy: 0.8 eV
Vacancy fraction c: 1.0e-04; c/(1-c): 1.00010e-04
O2 pressure: 160 Torr
Lattice constant: 0.316 nm
Area per sulfur site: 0.08648 nm^2
Vacancy density: 1.156e+11 cm^-2
O2 flux: 5.736e+22 cm^-2 s^-1
Hits per site: 4.961e+07 s^-1
E/kT, perfect: 61.891; vacancy: 30.945
exp(-E/kT), perfect: 1.322e-27
exp(-E/kT), vacancy: 3.636e-14
Rate per perfect site: 6.557e-20 s^-1
Rate per vacancy: 1.804e-06 s^-1
Boltzmann gain per site: 2.750e+13
Ratio R of total rates: 2.751e+09
log10 R: 9.439
log10 R by quadrature: 9.439
Least A_v/A_p for R=1e9: 0.364
Barrier-difference margin: 26.2 meV
Decades per 0.1 eV: 1.68
log10 R, difference 0.1 eV smaller: 7.76
Temperature where R=1e9: 310.1 K
Temperature where R=1: 1008 K
Flake side: 10 um; sulfur sites: 1.156e+09
Vacancies on flake: 1.156e+05
Flake events at vacancies: 0.209 s^-1
Flake events at perfect sites: 7.582e-11 s^-1
Mean wait, perfect sites: 418 years
Mean life of a vacancy: 6.42 days
Rates equal after: 139 days
Event totals equal after: 4.84e+07 years
log10 R, tangential energy used: 9.15
log10 R, rotation used too: 8.85
Barrier spread, perfect sites: 0.05 eV
Spread factor: 6.49; log10 R: 8.63
Barrier-top wavenumber: 500 cm^-1; y: 2.398
Tunnel factor: 1.287; log10 R: 9.33
log10 R, times four separate factors: 6.25
Edge sites / sulfur sites: 1.09e-04
finished without a failed check
```
